# Why electron doping raises moire zone-corner levels in magic-angle graphene: verification in Python

```python
"""Hartree shift of flat-band levels in magic-angle twisted bilayer graphene.

Result under test: electron doping gives a Hartree potential V(r) peaked near
AA (r=0), which raises the mean flat level at the moire zone corner K relative
to that at the zone centre Gamma, to first order, by
    D = sum_G V_G [F_K(G) - F_Gamma(G)],   V_G = v(G) N(G) / A.
F_k(G): mean flat-state expectation of exp(iG.r); N(G): added charge harmonic
per moire cell; A: cell area; v(q): Coulomb energy kernel between two gates.
Energies are in eV and lengths in nm inside the program.
The model is a one-valley continuum model with four equal flavours.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

HBAR_V, W_AA, W_AB = 0.60, 0.088, 0.110
LATTICE, TWIST, EPS_R = 0.246, 1.10, 12.0
GATE, TEMP, LAYER_GAP = 20.0, 10.0, 0.34
COULOMB = const.e / const.epsilon_0 * 1e9       # e^2/eps0 in eV nm
K_B = const.k / const.e                         # eV/K
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])


class Moire:
    """Plane-wave continuum model; momenta are k-Q, with Gamma at k=0."""

    def __init__(self, twist, radius=5.1):
        half = np.radians(twist) / 2
        self.period = LATTICE / (2 * np.sin(half))
        self.kt = 4 * np.pi / (3 * self.period)
        ang = np.radians([-90, 30, 150])
        self.q = self.kt * np.column_stack([np.cos(ang), np.sin(ang)])
        self.b = np.array([self.q[1] - self.q[0], self.q[2] - self.q[0]])
        self.a = 2 * np.pi * np.linalg.inv(self.b).T
        self.area = abs(np.linalg.det(self.a))
        sites, layers = [], []
        for layer in (1, -1):
            for i in range(-9, 10):
                for j in range(-9, 10):
                    point = layer * self.q[0] + np.array([i, j]) @ self.b
                    if np.linalg.norm(point) < radius * self.kt:
                        sites.append(point)
                        layers.append(layer)
        self.Q, self.layer = np.array(sites), np.array(layers)
        self.dim = 2 * len(sites)
        self.half = self.dim // 2
        self.tunnel = np.zeros((self.dim, self.dim), complex)
        diff = self.Q[:, None] - self.Q[None]
        for j in range(3):
            phi = 2 * np.pi * j / 3
            hop = W_AA * np.eye(2) + W_AB * (np.cos(phi) * SX
                                             + np.sin(phi) * SY)
            near = np.linalg.norm(diff + self.q[j], axis=2) < 1e-7
            near &= (self.layer[:, None] == 1) & (self.layer[None] == -1)
            self.tunnel += np.kron(near + near.T, hop)
        self.G = np.array([np.array([i, j]) @ self.b
                           for i in range(-3, 4) for j in range(-3, 4)])
        size = np.linalg.norm(self.G, axis=1)
        keep = (size > 1e-8) & (size < 2.05 * np.linalg.norm(self.b[0]))
        self.G = self.G[keep]
        self.S = np.array([self.shift(g) for g in self.G])

    def shift(self, g):
        """Matrix of exp(i g.r): it takes Q to Q-g."""
        diff = self.Q[:, None] - self.Q[None] + g
        return np.kron(np.linalg.norm(diff, axis=2) < 1e-7, np.eye(2))

    def hamiltonian(self, k):
        p = k - self.Q
        return self.tunnel + HBAR_V * (np.kron(np.diag(p[:, 0]), SX)
                                      + np.kron(np.diag(p[:, 1]), SY))

    def flat(self, k):
        energy, vec = np.linalg.eigh(self.hamiltonian(k))
        pick = slice(self.half - 1, self.half + 1)
        return energy[pick], vec[:, pick]

    def form(self, vec):
        """Mean expectation value of exp(iG.r) in the two flat states."""
        value = np.array([np.trace(vec.conj().T @ s @ vec) / 2
                          for s in self.S])
        assert np.max(abs(value.imag)) < 1e-7
        return value.real

    def periodic_wave(self, vec, r):
        """Amplitudes indexed by position, layer, sublattice and state."""
        phase = np.exp(-1j * r @ self.Q.T)
        u = vec.reshape(len(self.Q), 2, -1)
        return np.stack([np.einsum('rq,qsn->rsn', phase[:, self.layer == s],
                                   u[self.layer == s]) for s in (1, -1)], 1)

    def tracked(self, k, potential, columns):
        """Mean level of full eigenstates closest to chosen bare states."""
        bare = self.hamiltonian(k)
        _, old = np.linalg.eigh(bare)
        extra = np.tensordot(potential, self.S, axes=(0, 0))
        energy, new = np.linalg.eigh(bare + extra)
        weight = np.sum(abs(old[:, columns].conj().T @ new) ** 2, axis=0)
        return np.mean(energy[np.argsort(weight)[-len(columns):]])


def kernel(q, gate=GATE):
    q = np.asarray(q, float)
    safe = np.maximum(q, 1e-12)
    return COULOMB / (2 * EPS_R) * np.tanh(safe * gate) / safe


class Mesh:
    """Flat bands sampled uniformly over the moire Brillouin zone."""

    def __init__(self, model, n):
        self.model = model
        around = np.array([np.array([i, j]) @ model.b
                           for i in range(-2, 3) for j in range(-2, 3)])
        points = []
        for i in range(n):
            for j in range(n):
                copies = np.array([i, j]) @ model.b / n + around
                length = np.round(np.linalg.norm(copies, axis=1), 9)
                points.append(copies[np.argmin(length)])
        self.k = np.array(points)
        solved = [model.flat(k) for k in self.k]
        self.energy = np.array([s[0] for s in solved])
        self.vec = np.array([s[1] for s in solved])
        left = self.vec.conj().transpose(0, 2, 1)
        self.overlap = np.array([left @ (s @ self.vec) for s in model.S])
        self.v = kernel(np.linalg.norm(model.G, axis=1)) / model.area

    def hartree(self, filling, temperature=TEMP):
        """Return V_G, N(G), frozen-occupation N(G), density matrix less half identity."""
        charge = np.zeros(len(self.v))
        frozen = None
        bare = self.energy[:, :, None] * np.eye(2)
        for _ in range(2500):
            h = bare + np.tensordot(self.v * charge, self.overlap, (0, 0))
            level, c = np.linalg.eigh(h)

            def excess(mu):
                f = expit((mu - level) / (K_B * temperature))
                return 4 * np.mean(np.sum(f, axis=1)) - 4 - filling

            mu = brentq(excess, -0.8, 0.8, xtol=1e-14)
            f = expit((mu - level) / (K_B * temperature))
            p = (c * f[:, None, :]) @ c.conj().transpose(0, 2, 1)
            change = p - np.eye(2) / 2
            new = 4 * np.einsum('gkmn,knm->g', self.overlap,
                                change).real / len(self.k)
            if frozen is None:
                frozen = new.copy()
            error = np.max(abs(new - charge))
            if error < 1e-8:
                break
            charge += 0.12 * (new - charge)
        assert error < 1e-6, "Hartree loop did not converge"
        return self.v * charge, charge, frozen, change

    def exchange(self, target, change):
        """Mean exchange level shift from the change of occupation."""
        total = 0.0
        bra = self.vec[target].conj().T
        for g in np.vstack([np.zeros(2), self.model.G]):
            lam = bra @ (self.model.shift(g) @ self.vec)
            q = np.linalg.norm(self.k[target] - self.k + g, axis=1)
            trace = np.einsum('kab,kbc,kac->k', lam, change, lam.conj()).real
            total -= np.sum(kernel(q) * trace) / 2
        return total / (len(self.k) * self.model.area)


# Poisson equation solved on a grid tests the Coulomb kernel.
model = Moire(TWIST)
g_one = np.linalg.norm(model.b[0])
for gate in (2.0, GATE):
    count = 8001
    step = 2 * gate / (count + 1)
    band = np.zeros((3, count))
    band[0, 1:] = band[2, :-1] = -1 / step**2
    band[1] = 2 / step**2 + g_one**2
    source = np.zeros(count)
    source[count // 2] = 1 / step
    answer = solve_banded((1, 1), band, source)[count // 2]
    assert np.isclose(answer * COULOMB / EPS_R, kernel(g_one, gate),
                      rtol=1e-4)

gamma, corner = np.zeros(2), model.q[0]
e_gamma, u_gamma = model.flat(gamma)
e_corner, u_corner = model.flat(corner)
f_gamma, f_corner = model.form(u_gamma), model.form(u_corner)

# Threefold rotation explains the node of zone-centre states at AA.
rot = np.array([[-0.5, -np.sqrt(3) / 2], [np.sqrt(3) / 2, -0.5]])
turned = model.Q @ rot.T
place = np.linalg.norm(model.Q[:, None] - turned[None], axis=2) < 1e-7
spin = np.diag(np.exp(2j * np.pi / 3 * np.array([1, -1])))
c3 = np.kron(place, spin)
h_gamma = model.hamiltonian(gamma)
assert np.max(abs(c3 @ h_gamma - h_gamma @ c3)) < 1e-9
c3_values = np.linalg.eigvals(u_gamma.conj().T @ c3 @ u_gamma)
assert np.allclose(c3_values, 1, atol=1e-7)

# Real-space densities, normalized to a cell average of one.
ng = 60
ij = np.array([[i, j] for i in range(ng) for j in range(ng)]) / ng
grid = ij @ model.a
images = np.array([np.array([i, j]) @ model.a
                   for i in range(-2, 3) for j in range(-2, 3)])
distance = np.min(np.linalg.norm(grid[:, None] - images, axis=2), axis=1)
inside = distance < 0.25 * model.period
wave_g = model.periodic_wave(u_gamma, grid)
wave_k = model.periodic_wave(u_corner, grid)
rho_g = np.sum(abs(wave_g)**2, axis=(1, 2, 3)) / 2
rho_k = np.sum(abs(wave_k)**2, axis=(1, 2, 3)) / 2
assert np.isclose(rho_g.mean(), 1) and np.isclose(rho_k.mean(), 1)
assert rho_g[0] < 1e-8 and rho_k[0] > 1
weight_g = np.sum(rho_g[inside]) / np.sum(rho_g)
weight_k = np.sum(rho_k[inside]) / np.sum(rho_k)
assert weight_k > weight_g

# Self-consistent charge and potential.
mesh = Mesh(model, 12)
neutral = mesh.hartree(0)
assert np.max(abs(neutral[1])) < 0.01
runs = {nu: mesh.hartree(nu) for nu in (-2, 1, 2, 3)}
contrast = f_corner - f_gamma
shifts = {nu: run[0] @ contrast for nu, run in runs.items()}
assert all(shifts[nu] > 0 for nu in (1, 2, 3))
assert np.isclose(shifts[-2], -shifts[2], rtol=0.02)
v_g, charge, frozen, change = runs[1]
d_main = shifts[1]
d_frozen = (mesh.v * frozen) @ contrast
first = np.linalg.norm(model.G, axis=1) < 1.01 * g_one
d_first = v_g[first] @ contrast[first]
v_real = np.cos(grid @ model.G.T) @ v_g
ab = (model.a[0] - model.a[1]) / 3
v_ab = np.cos(model.G @ ab) @ v_g
peak_distance = distance[np.argmax(v_real)]
assert peak_distance < 0.1 * model.period and v_real[0] > v_ab
assert np.isclose(np.mean(v_real * (rho_k - rho_g)), d_main, rtol=1e-6)

# Full plane-wave levels test the shift and the role of peak position.
flat_columns = [model.half - 1, model.half]


def full_difference(potential):
    return (model.tracked(corner, potential, flat_columns)
            - model.tracked(gamma, potential, flat_columns))


small = 0.01
slope = (full_difference(small * v_g)
         - full_difference(-small * v_g)) / (2 * small)
assert np.isclose(slope, d_main, rtol=1e-3)
moved = v_g * np.exp(-1j * model.G @ ab)
moved_slope = (full_difference(small * moved)
               - full_difference(-small * moved)) / (2 * small)
assert moved_slope < 0
d_full = full_difference(v_g)
assert d_full > 0

# Remote-band separation at Gamma, before and after doping.
remote = [model.half - 3, model.half - 2]
zero = np.zeros(len(v_g))
gaps = [model.tracked(gamma, pot, [model.half - 1])
        - model.tracked(gamma, pot, remote) for pot in (zero, v_g)]

# Pair-density Fourier transform tests the exchange overlaps.
i_gamma, i_corner, i_pair = 0, 8 * 12 + 8, 2 * 12 + 1
wave_pair = model.periodic_wave(mesh.vec[i_pair], grid)
pair = np.einsum('rlsm,rlsn->rmn', wave_g.conj(), wave_pair)
coef = np.fft.fft2(pair.reshape(ng, ng, 2, 2), axes=(0, 1)) / ng**2
freq = np.rint(np.fft.fftfreq(ng) * ng)
mi, mj = np.meshgrid(freq, freq, indexing='ij')
gvec = mi[..., None] * model.b[0] + mj[..., None] * model.b[1]
q_pair = np.linalg.norm(gamma - mesh.k[i_pair] - gvec, axis=2)
from_space = np.sum(kernel(q_pair) * np.sum(abs(coef)**2, axis=(2, 3)))
from_waves = 0.0
for g in np.vstack([np.zeros(2), model.G]):
    lam = u_gamma.conj().T @ model.shift(g) @ mesh.vec[i_pair]
    q_now = np.linalg.norm(gamma - mesh.k[i_pair] + g)
    from_waves += kernel(q_now) * np.sum(abs(lam)**2)
# The short plane-wave sum omits a small large-momentum tail.
assert np.isclose(from_space, from_waves, rtol=0.03)
d_exchange = (mesh.exchange(i_corner, change)
              - mesh.exchange(i_gamma, change))

# Basis, mesh, temperature and twist-angle checks.
large = Moire(TWIST, 6.2)
large_contrast = (large.form(large.flat(large.q[0])[1])
                  - large.form(large.flat(gamma)[1]))
assert np.max(abs(large_contrast - contrast)) < 0.01
fine = Mesh(model, 18)
d_fine = fine.hartree(1)[0] @ contrast
assert np.isclose(d_fine, d_main, rtol=0.08)     # finite k sampling
d_warm = mesh.hartree(1, 30.0)[0] @ contrast
angle_contrast = {}
for angle in (1.05, 1.20):
    other = Moire(angle)
    delta = (other.form(other.flat(other.q[0])[1])
             - other.form(other.flat(gamma)[1]))
    near = np.linalg.norm(other.G, axis=1) < 1.01 * np.linalg.norm(other.b[0])
    angle_contrast[angle] = np.mean(delta[near])
    assert angle_contrast[angle] > 0


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Twist angle", TWIST, "deg", 2)
show("Dirac hbar v", HBAR_V, "eV nm", 2)
show("AA tunnelling", W_AA, "eV")
show("AB tunnelling", W_AB, "eV")
show("Relative dielectric constant", EPS_R, digits=1)
show("Gate distance", GATE, "nm", 1)
show("Temperature", TEMP, "K", 1)
show("Moire period", model.period, "nm")
show("Moire cell area", model.area, "nm^2", 2)
show("Density at filling 1", 1e2 / model.area, "10^12 cm^-2")
show("First reciprocal length", g_one, "nm^-1", 4)
show("Kernel v(G1)/A", 1e3 * kernel(g_one) / model.area, "meV")
show("Bare Gamma conduction level", 1e3 * e_gamma[1], "meV")
show("Bare K mean level", 1e3 * np.mean(e_corner), "meV")
show("AA disk radius", 0.25 * model.period, "nm")
show("AA disk area fraction", np.mean(inside))
show("K weight in AA disk", weight_k)
show("Gamma weight in AA disk", weight_g)
show("K density at AA / average", rho_k[0])
show("Gamma density at AA / average", abs(rho_g[0]))
show("First-shell F at K", np.mean(f_corner[first]), digits=4)
show("First-shell F at Gamma", np.mean(f_gamma[first]), digits=4)
show("First-shell N at filling 1", np.mean(charge[first]), digits=4)
show("First-shell V_G at filling 1", 1e3 * np.mean(v_g[first]), "meV")
show("Hartree V at AA, filling 1", 1e3 * v_real[0], "meV")
show("Hartree V at AB, filling 1", 1e3 * v_ab, "meV")
show("Distance of V peak from AA", peak_distance, "nm")
show("K mean shift, filling 1", 1e3 * v_g @ f_corner, "meV")
show("Gamma mean shift, filling 1", 1e3 * v_g @ f_gamma, "meV")
for nu in (-2, 1, 2, 3):
    show(f"K-Gamma shift D, filling {nu}", 1e3 * shifts[nu], "meV")
show("First-shell part of D, filling 1", 1e3 * d_first, "meV")
show("D with frozen occupations, filling 1", 1e3 * d_frozen, "meV")
show("Full-level slope, filling 1", 1e3 * slope, "meV")
show("Slope with peak moved to AB", 1e3 * moved_slope, "meV")
show("D with remote-band mixing", 1e3 * d_full, "meV")
show("Bare Gamma gap to lower remote bands", 1e3 * gaps[0], "meV")
show("Same gap at filling 1", 1e3 * gaps[1], "meV")
show("Exchange estimate for K-Gamma at filling one", 1e3 * d_exchange, "meV")
show("D on 18 by 18 mesh", 1e3 * d_fine, "meV")
show("D at 30 K", 1e3 * d_warm, "meV")
layer_loss = 50 * (1 - np.exp(-g_one * LAYER_GAP))
show("Layer separation used for estimate", LAYER_GAP, "nm", 2)
show("Layer-separation reduction of v(G1)", layer_loss, "%", 2)
gate_loss = 100 * (1 - np.tanh(g_one * GATE))
print(f"Gate reduction of v(G1): {gate_loss:.2e} %")
for angle, value in angle_contrast.items():
    show(f"F contrast at {angle:.2f} deg", value, digits=4)
show("F contrast at 1.10 deg", np.mean(contrast[first]), digits=4)
print("all tests passed")
```

Printed output:

```
Twist angle: 1.10 deg
Dirac hbar v: 0.60 eV nm
AA tunnelling: 0.088 eV
AB tunnelling: 0.110 eV
Relative dielectric constant: 12.0
Gate distance: 20.0 nm
Temperature: 10.0 K
Moire period: 12.814 nm
Moire cell area: 142.19 nm^2
Density at filling 1: 0.703 10^12 cm^-2
First reciprocal length: 0.5662 nm^-1
Kernel v(G1)/A: 9.365 meV
Bare Gamma conduction level: 3.601 meV
Bare K mean level: -0.000 meV
AA disk radius: 3.203 nm
AA disk area fraction: 0.228
K weight in AA disk: 0.622
Gamma weight in AA disk: 0.245
K density at AA / average: 4.867
Gamma density at AA / average: 0.000
First-shell F at K: 0.4188
First-shell F at Gamma: 0.0368
First-shell N at filling 1: 0.3023
First-shell V_G at filling 1: 2.831 meV
Hartree V at AA, filling 1: 19.631 meV
Hartree V at AB, filling 1: -6.926 meV
Distance of V peak from AA: 0.000 nm
K mean shift, filling 1: 7.394 meV
Gamma mean shift, filling 1: 0.421 meV
K-Gamma shift D, filling -2: -16.114 meV
K-Gamma shift D, filling 1: 6.974 meV
K-Gamma shift D, filling 2: 16.115 meV
K-Gamma shift D, filling 3: 26.380 meV
First-shell part of D, filling 1: 6.489 meV
D with frozen occupations, filling 1: 9.728 meV
Full-level slope, filling 1: 6.974 meV
Slope with peak moved to AB: -2.907 meV
D with remote-band mixing: 6.968 meV
Bare Gamma gap to lower remote bands: 29.953 meV
Same gap at filling 1: 26.990 meV
Exchange estimate for K-Gamma at filling one: -0.330 meV
D on 18 by 18 mesh: 6.973 meV
D at 30 K: 7.785 meV
Layer separation used for estimate: 0.34 nm
Layer-separation reduction of v(G1): 8.76 %
Gate reduction of v(G1): 2.92e-08 %
F contrast at 1.05 deg: 0.3824
F contrast at 1.20 deg: 0.3758
F contrast at 1.10 deg: 0.3820
all tests passed
```
